**Two-pulse echo modulation for one spin-half nucleus**

The program tests V(τ) = 1 − 2k sin²(πν_ατ) sin²(πν_βτ) with k = [Bν_I/(ν_αν_β)]². Here A and B are the secular and pseudosecular couplings, ν_I is the signed nuclear Larmor frequency, and ν_α and ν_β are the nuclear frequencies for electron spin up and down. It asserts agreement with density-matrix propagation for 60 random sets of couplings and offsets; the largest error was 4.3 × 10⁻¹⁴. It also asserts the cosine amplitudes, the link between k and nuclear-state overlaps, the field of greatest depth, the product rule for two nuclei and the short-pulse limit. A further assertion shows that exchanging ν_I and A/2 keeps B and both nuclear frequencies but changes the depth. For a proton 0.30 nm from an oxide trap at 0.35 T, the output gives k = 0.084 and a lowest echo of 0.832 between 0.1 and 2 µs. With the echo read at a single instant, at its peak, rectangular pulses of 16 and 32 ns reduce its swing from 0.168 to 0.131. Averaging over orientations lowers k to 0.045.

## Check in Python

```python
"""Two-pulse electron spin-echo modulation, S=1/2 with one nucleus I=1/2.

Result under test, for H = offset*Sz + nuI*Iz + A*Sz*Iz + B*Sz*Ix:
  V(tau) = 1 - 2 k sin^2(pi nu_a tau) sin^2(pi nu_b tau)
  k = (B nuI / (nu_a nu_b))^2
  nu_a, nu_b = sqrt((nuI +- A/2)^2 + B^2/4)
nuI: signed nuclear Larmor frequency; A, B: secular and pseudosecular
couplings; nu_a, nu_b: nuclear frequencies for electron spin up and down.
All frequencies are ordinary frequencies in MHz and all times are in us.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

PAULI_HALF = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]], complex) / 2,
              np.array([[1, 0], [0, -1]], complex) / 2]


def embed(component, site, count):
    """Spin-half operator of one site in a product space of count spins."""
    result = np.eye(1)
    for index in range(count):
        factor = PAULI_HALF[component] if index == site else np.eye(2)
        result = np.kron(result, factor)
    return result


def dagger(matrix):
    return np.conj(np.swapaxes(matrix, -1, -2))


def frequencies_formula(nu_i, a, b):
    return np.hypot(nu_i + a / 2, b / 2), np.hypot(nu_i - a / 2, b / 2)


def depth_formula(nu_i, a, b):
    up, down = frequencies_formula(nu_i, a, b)
    return (b * nu_i / (up * down)) ** 2


def envelope_formula(delays, nu_i, a, b):
    up, down = frequencies_formula(nu_i, a, b)
    return 1 - 2 * depth_formula(nu_i, a, b) * (
        np.sin(np.pi * up * delays) * np.sin(np.pi * down * delays)) ** 2


def simulate_echo(delays, nuclei, offset=0.0):
    """Density-matrix echo with ideal pulses: in-phase and quadrature parts."""
    count = len(nuclei) + 1
    sx, sy, sz = [embed(c, 0, count) for c in range(3)]
    ham = offset * sz
    for site, (nu_i, a, b) in enumerate(nuclei, 1):
        ix, iz = embed(0, site, count), embed(2, site, count)
        ham = ham + nu_i * iz + a * sz @ iz + b * sz @ ix
    energy, vectors = np.linalg.eigh(ham)
    half_pi, full_pi = expm(-0.5j * np.pi * sx), expm(-1j * np.pi * sx)
    start = half_pi @ (-sz) @ dagger(half_pi)
    norm = np.trace(sz @ sz).real
    in_phase, quadrature = [], []
    for delay in delays:
        free = (vectors * np.exp(-2j * np.pi * energy * delay)) @ dagger(vectors)
        total = free @ full_pi @ free
        rho = total @ start @ dagger(total)
        in_phase.append(-np.trace(rho @ sy).real / norm)
        quadrature.append(np.trace(rho @ sx).real / norm)
    return np.array(in_phase), np.array(quadrature)


def diagonalized(nu_i, a, b):
    """Nuclear gaps, overlap probability P and 4P(1-P) from eigenvectors."""
    gaps, states = [], []
    for m_s in (0.5, -0.5):
        ham = (nu_i + m_s * a) * PAULI_HALF[2] + m_s * b * PAULI_HALF[0]
        energy, vectors = np.linalg.eigh(ham)
        gaps.append(energy[1] - energy[0])
        states.append(vectors[:, 0])
    overlap = abs(np.vdot(states[0], states[1])) ** 2
    return gaps[0], gaps[1], overlap, 4 * overlap * (1 - overlap)


def finite_pulse_envelope(gaps, nucleus, quarter_turn, fwhm):
    """Echo with rectangular pulses on a Gaussian line, relative to A=B=0.

    The echo is read at a single instant, the peak found for A=B=0.

    Only the coherence order that forms the echo is kept (phase cycling).
    """
    sigma = fwhm / np.sqrt(8 * np.log(2))
    offsets = np.linspace(-4 * sigma, 4 * sigma, 121)
    weights = np.exp(-offsets ** 2 / (2 * sigma ** 2))
    sx, sz = embed(0, 0, 2), embed(2, 0, 2)
    ix, iz = embed(0, 1, 2), embed(2, 1, 2)
    rabi = 1 / (4 * quarter_turn)

    def free(ham, times):
        energy, vectors = np.linalg.eigh(ham)
        phases = np.exp(-2j * np.pi * np.outer(times, energy))
        return ((vectors[None] * phases[:, None, :]) @ dagger(vectors))[:, None]

    def signal(params, times, shift):
        nu_i, a, b = params
        ham_n = nu_i * iz + a * sz @ iz + b * sz @ ix
        ham = offsets[:, None, None] * sz + ham_n + rabi * sx
        energy, vectors = np.linalg.eigh(ham)

        def pulse(length):
            phase = np.exp(-2j * np.pi * energy * length)
            return (vectors * phase[:, None, :]) @ dagger(vectors)

        first, second = pulse(quarter_turn), pulse(2 * quarter_turn)
        coherence = (first @ (-sz) @ dagger(first))[:, :2, 2:]
        up, down = ham_n[:2, :2], ham_n[2:, 2:]
        block = free(up, times) @ coherence @ dagger(free(down, times))
        block = second[:, 2:, :2] @ block @ dagger(second[:, :2, 2:])
        late = times + shift
        block = free(down, late) @ block @ dagger(free(up, late))
        traces = np.trace(block, axis1=-2, axis2=-1)
        return traces @ (weights * np.exp(2j * np.pi * offsets * shift))

    bare = (nucleus[0], 0.0, 0.0)
    shifts = np.linspace(0, 1.5 * quarter_turn, 61)
    heights = [abs(signal(bare, gaps[:1], s)[0]) for s in shifts]
    best = shifts[int(np.argmax(heights))]
    return (signal(nucleus, gaps, best) / signal(bare, gaps, best)).real


# ---- Formula against density-matrix propagation, random couplings ----
rng = np.random.default_rng(7)
random_error = 0.0
for _ in range(60):
    trial = tuple(rng.uniform(-10, 10, 3))
    times = rng.uniform(0, 3, 12)
    echo, quad = simulate_echo(times, [trial], offset=rng.uniform(-30, 30))
    random_error = max(random_error, np.max(abs(quad)),
                       np.max(abs(echo - envelope_formula(times, *trial))))
    up, down, _, overlap_depth = diagonalized(*trial)
    assert np.allclose((up, down), frequencies_formula(*trial), atol=1e-10)
    assert abs(overlap_depth - depth_formula(*trial)) < 1e-9
assert random_error < 1e-9
times = np.linspace(0.01, 2, 50)
for silent in ((5.0, 3.0, 0.0), (0.0, 3.0, 4.0)):
    assert np.max(abs(simulate_echo(times, [silent])[0] - 1)) < 1e-9

# ---- Worked example: proton near an oxide hole trap, rough parameters ----
field, g_factor, distance_nm, angle_deg, contact = 0.35, 2.0, 0.30, 45.0, 1.0
mu_b = const.physical_constants["Bohr magneton"][0]
mu_p = const.physical_constants["proton mag. mom."][0]
proton_ratio = 2 * mu_p / const.h * 1e-6
nu_i = -proton_ratio * field
nu_e = g_factor * mu_b * field / const.h * 1e-6


def dipolar(r_nm):
    return (const.mu_0 / (4 * np.pi) * g_factor * mu_b * 2 * mu_p
            / ((r_nm * 1e-9) ** 3 * const.h) * 1e-6)


def couplings(t_dip, theta, a_iso):
    return (a_iso + t_dip * (3 * np.cos(theta) ** 2 - 1),
            3 * t_dip * np.sin(theta) * np.cos(theta))


theta = np.radians(angle_deg)
t_dip = dipolar(distance_nm)
a, b = couplings(t_dip, theta, contact)
nucleus = (nu_i, a, b)
up, down, overlap, _ = diagonalized(*nucleus)
k = depth_formula(*nucleus)

# Trace after the dead time; amplitudes of its cosine components
dead_time = 0.1
delays = np.linspace(dead_time, 2.0, 951)
trace, _ = simulate_echo(delays, [nucleus])
tones = np.array([0, up, down, up + down, abs(up - down)])
basis = np.cos(2 * np.pi * np.outer(delays, tones))
amplitudes = np.linalg.lstsq(basis, trace, rcond=None)[0]
assert np.max(abs(basis @ amplitudes - trace)) < 1e-9
assert np.allclose(amplitudes, [1 - k / 2, k / 2, k / 2, -k / 4, -k / 4],
                   atol=1e-8)
deepest = int(np.argmin(trace))
tau_min = delays[deepest]
sin_up, sin_down = np.sin(np.pi * np.array([up, down]) * tau_min) ** 2
assert trace.min() >= 1 - 2 * k - 1e-9

# |B| from the fitted depth, signed A from the assigned frequencies;
# both use the nuclear frequencies known from diagonalization
k_trace = amplitudes[1] + amplitudes[2]
b_found = up * down * np.sqrt(k_trace) / abs(nu_i)
a_found = (up ** 2 - down ** 2) / (2 * nu_i)
assert abs(b_found - b) < 1e-6 and abs(a_found - a) < 1e-9

# Same B and nuclear frequencies, different Larmor frequency and depth
swap_up, swap_down, _, k_swap = diagonalized(a / 2, 2 * nu_i, b)
assert np.allclose((swap_up, swap_down), (up, down), atol=1e-10)
assert abs(k_swap - k) > 0.5 * k

# Field of greatest depth, found by search on eigenvector overlaps
search = minimize_scalar(lambda x: -diagonalized(-x, a, b)[3],
                         bounds=(0.1, 20), method="bounded",
                         options={"xatol": 1e-8})
assert abs(search.x - np.hypot(a, b) / 2) < 1e-3
assert abs(-search.fun - 1) < 1e-6
best_field = search.x / proton_ratio
k_high_field = (b / nu_i) ** 2
assert abs(diagonalized(100 * nu_i, a, b)[3] / (b / (100 * nu_i)) ** 2 - 1) < 1e-4

# Product rule with a second proton
second = (nu_i, *couplings(dipolar(0.4), np.radians(60), 0.0))
pair, _ = simulate_echo(delays[:200], [nucleus, second])
single, _ = simulate_echo(delays[:200], [second])
assert np.max(abs(pair - trace[:200] * single)) < 1e-9

# ---- Size of neglected effects ----
direction = np.array([np.sin(theta), 0, np.cos(theta)])
tensor = t_dip * (3 * np.outer(direction, direction) - np.eye(3))
tensor = tensor + contact * np.eye(3)
full = nu_e * embed(2, 0, 2) + nu_i * embed(2, 1, 2)
for i in range(3):
    for j in range(3):
        full = full + tensor[i, j] * embed(i, 0, 2) @ embed(j, 1, 2)
levels = np.linalg.eigvalsh(full)
shift_up = levels[3] - levels[2] - up
shift_down = levels[1] - levels[0] - down
assert max(abs(shift_up), abs(shift_down)) < 0.01

line_width = 8.0
ideal_swing = np.ptp(trace)
short = finite_pulse_envelope(delays, nucleus, 2e-5, line_width)
assert np.max(abs(short - trace)) < 2e-3  # residual pulse length
swing_hard = np.ptp(finite_pulse_envelope(delays, nucleus, 0.016, line_width))
swing_soft = np.ptp(finite_pulse_envelope(delays, nucleus, 0.100, line_width))
assert swing_soft < 0.5 * ideal_swing

nodes, node_weights = np.polynomial.legendre.leggauss(60)


def glass_depth(larmor, a_iso):
    values = [diagonalized(larmor, *couplings(t_dip, np.arccos(x), a_iso))[3]
              for x in nodes]
    return np.dot(node_weights, values) / 2


k_glass = glass_depth(nu_i, contact)
k_glass_limit = 1.2 * (t_dip / nu_i) ** 2
assert abs(glass_depth(10 * nu_i, contact) * 100 / k_glass_limit - 1) < 5e-3
k_moved = diagonalized(nu_i, *couplings(dipolar(0.33), theta, contact))[3]
# A purely dipolar depth does not depend on the nuclear moment
dip_a, dip_b = couplings(t_dip, theta, 0.0)
assert abs(diagonalized(nu_i, dip_a, dip_b)[3]
           - diagonalized(-0.2 * nu_i, -0.2 * dip_a, -0.2 * dip_b)[3]) < 1e-10
abundance, silicon_sites = 0.05, 3
k_silicon = abundance * silicon_sites * glass_depth(nu_i, 0.0)
memory_time, temperature = 5.0, 10.0
damping = np.exp(-2 * tau_min / memory_time)
polarization = np.tanh(const.h * abs(nu_i) * 1e6 / (2 * const.k * temperature))

print(f"Largest formula error, 60 random cases: {random_error:.1e}")
print(f"Magnetic field: {field:.2f} T")
print(f"Electron g factor: {g_factor:.1f}")
print(f"Electron frequency: {nu_e / 1000:.3f} GHz")
print(f"Electron-proton distance: {distance_nm:.2f} nm")
print(f"Angle to field: {angle_deg:.0f} deg")
print(f"Contact coupling: {contact:.1f} MHz")
print(f"Dipolar coupling T: {t_dip:.3f} MHz")
print(f"Signed proton Larmor frequency: {nu_i:.3f} MHz")
print(f"Secular coupling A: {a:.3f} MHz")
print(f"Pseudosecular coupling B: {b:.3f} MHz")
print(f"Nuclear frequency, electron up: {up:.3f} MHz")
print(f"Nuclear frequency, electron down: {down:.3f} MHz")
print(f"Overlap probability P: {overlap:.5f}")
print(f"Depth parameter k: {k:.5f}")
print(f"Bound on echo drop 2k: {2 * k:.5f}")
print(f"High-field estimate (B/nuI)^2: {k_high_field:.5f}")
print(f"Dead time: {dead_time:.1f} us")
print(f"Delay of deepest point, 0.1 to 2 us: {tau_min:.3f} us")
print(f"sin^2 factor, electron up, there: {sin_up:.4f}")
print(f"sin^2 factor, electron down, there: {sin_down:.4f}")
print(f"Simulated echo there: {trace[deepest]:.5f}")
print(f"Formula echo there: {envelope_formula(tau_min, *nucleus):.5f}")
for name, value in zip(("constant", "up", "down", "sum", "difference"),
                       amplitudes):
    print(f"Fitted amplitude, {name}: {value:.5f}")
print(f"A recovered from frequencies: {a_found:.3f} MHz")
print(f"|B| from fitted depth and known frequencies: {b_found:.3f} MHz")
print(f"k after exchanging nuI and A/2: {k_swap:.6f}")
print(f"Field of greatest depth: {best_field * 1000:.2f} mT")
print(f"k at that field: {-search.fun:.5f}")
print(f"Nonsecular shift, electron up: {shift_up * 1000:.3f} kHz")
print(f"Nonsecular shift, electron down: {shift_down * 1000:.3f} kHz")
print(f"Assumed line width (FWHM): {line_width:.0f} MHz")
print(f"Echo swing, ideal pulses: {ideal_swing:.4f}")
print(f"Echo swing, 16 and 32 ns pulses: {swing_hard:.4f}")
print(f"Echo swing, 100 and 200 ns pulses: {swing_soft:.4f}")
print(f"Orientation-averaged k: {k_glass:.5f}")
print(f"Its high-field estimate 6T^2/(5nuI^2): {k_glass_limit:.5f}")
print(f"k with distance 0.33 nm: {k_moved:.5f}")
print(f"Assumed 29Si abundance: {abundance:.2f}")
print(f"Assumed silicon sites at 0.3 nm: {silicon_sites}")
print(f"Mean added k from 29Si, dipolar only: {k_silicon:.5f}")
print(f"Assumed phase memory time: {memory_time:.0f} us")
print(f"Echo damping factor at deepest point: {damping:.3f}")
print(f"Proton polarization at {temperature:.0f} K: {polarization:.2e}")
print("tests ok")
```

It prints:

```
Largest formula error, 60 random cases: 4.3e-14
Magnetic field: 0.35 T
Electron g factor: 2.0
Electron frequency: 9.797 GHz
Electron-proton distance: 0.30 nm
Angle to field: 45 deg
Contact coupling: 1.0 MHz
Dipolar coupling T: 2.925 MHz
Signed proton Larmor frequency: -14.902 MHz
Secular coupling A: 2.462 MHz
Pseudosecular coupling B: 4.387 MHz
Nuclear frequency, electron up: 13.846 MHz
Nuclear frequency, electron down: 16.282 MHz
Overlap probability P: 0.97851
Depth parameter k: 0.08411
Bound on echo drop 2k: 0.16823
High-field estimate (B/nuI)^2: 0.08668
Dead time: 0.1 us
Delay of deepest point, 0.1 to 2 us: 0.830 us
sin^2 factor, electron up, there: 0.9994
sin^2 factor, electron down, there: 0.9981
Simulated echo there: 0.83220
Formula echo there: 0.83220
Fitted amplitude, constant: 0.95794
Fitted amplitude, up: 0.04206
Fitted amplitude, down: 0.04206
Fitted amplitude, sum: -0.02103
Fitted amplitude, difference: -0.02103
A recovered from frequencies: 2.462 MHz
|B| from fitted depth and known frequencies: 4.387 MHz
k after exchanging nuI and A/2: 0.000574
Field of greatest depth: 59.08 mT
k at that field: 1.00000
Nonsecular shift, electron up: -0.154 kHz
Nonsecular shift, electron down: -0.091 kHz
Assumed line width (FWHM): 8 MHz
Echo swing, ideal pulses: 0.1678
Echo swing, 16 and 32 ns pulses: 0.1307
Echo swing, 100 and 200 ns pulses: 0.0076
Orientation-averaged k: 0.04549
Its high-field estimate 6T^2/(5nuI^2): 0.04623
k with distance 0.33 nm: 0.04821
Assumed 29Si abundance: 0.05
Assumed silicon sites at 0.3 nm: 3
Mean added k from 29Si, dipolar only: 0.00678
Assumed phase memory time: 5 us
Echo damping factor at deepest point: 0.717
Proton polarization at 10 K: 3.58e-05
tests ok
```
